# Force matrix element of a muffin-tin atom and the electron wind

**System.** An impurity atom sits in a metal line that carries current. Its site has cubic point symmetry. Inside a sphere of radius $S$ around the atom the potential $V(r)$ is spherical. Outside, for the purpose of defining phase shifts, $V=0$ (the muffin-tin zero).

**Claim.** In Rydberg units

$$I_l\equiv\int_0^{S^+} r^2R_l\,\frac{dV}{dr}\,R_{l+1}\,dr=\sin(\delta_l-\delta_{l+1}).$$

## 1. Conventions

- Rydberg units: $\hbar^2/2m=1$, energy $k^2>0$ counted from the muffin-tin zero. In ordinary units the right side is multiplied by $\hbar^2/2m$.
- $R_l$ is real, regular at $r=0$, and for $r\ge S$
$$R_l=j_l(kr)\cos\delta_l-n_l(kr)\sin\delta_l .$$
- $n_l(x)\to-\cos(x-l\pi/2)/x$ at large $x$. Hence $R_l\to\sin(kr-l\pi/2+\delta_l)/(kr)$.
- The limit $S^+$ lies just outside the sphere. If $V$ jumps at $S$, the jump belongs to $dV/dr$ as a delta function.
- $L=(l,m)$. Hats denote unit vectors.

## 2. Route A: a total derivative

Set $u=rR_l$, $w=rR_{l+1}$, $a=(l+1)/r$. The radial equations are

$$u''=\Big[V-k^2+\frac{l(l+1)}{r^2}\Big]u,\qquad w''=\Big[V-k^2+\frac{(l+1)(l+2)}{r^2}\Big]w .$$

**Step 1.** Differentiate $u'w'$ and insert both equations:

$$(u'w')'=(V-k^2)(uw)'+\frac{l(l+1)}{r^2}uw'+\frac{(l+1)(l+2)}{r^2}u'w .$$

Since $[(V-k^2)uw]'=V'uw+(V-k^2)(uw)'$,

$$V'uw=\big[(V-k^2)uw-u'w'\big]'+\frac{l+1}{r^2}\big[l\,uw'+(l+2)u'w\big].$$

**Step 2.** The last term is a derivative too. From the radial equations, $(uw'-u'w)'=2(l+1)uw/r^2$. Therefore

$$[a(uw'-u'w)]'=-\frac{l+1}{r^2}(uw'-u'w)+\frac{2(l+1)^2}{r^3}uw,$$

$$[a^2uw]'=-\frac{2(l+1)^2}{r^3}uw+\frac{(l+1)^2}{r^2}(uw'+u'w).$$

In the sum the $r^{-3}$ terms cancel, and $\frac{l+1}{r^2}[l\,uw'+(l+2)u'w]$ remains.

**Step 3.** Collect and factor:

$$V'uw=\frac{dG}{dr},\qquad G=(V-k^2)uw-(u'-au)(w'+aw).$$

**Step 4, lower limit.** Let $V$ be finite at the origin or diverge there as $1/r$. Then $u\propto r^{l+1}[1+O(r)]$ and $w\propto r^{l+2}[1+O(r)]$. The leading term of $u'-au$ cancels, so both brackets are $O(r^{l+1})$, and $Vuw$ is $O(r^{2l+2})$. Hence $G(0)=0$.

**Step 5, upper limit.** For $r>S$, $V'=0$, so $G$ is constant and may be read off at $r\to\infty$. There $a\to0$. With $A=kr-l\pi/2+\delta_l$ and $B=kr-(l+1)\pi/2+\delta_{l+1}$,

$$u\to\frac{\sin A}{k},\quad u'\to\cos A,\quad w\to\frac{\sin B}{k},\quad w'\to\cos B,$$

$$G=-\sin A\sin B-\cos A\cos B=-\cos(A-B)=-\cos\!\Big(\frac{\pi}{2}+\delta_l-\delta_{l+1}\Big)=\sin(\delta_l-\delta_{l+1}).$$

**Result.** $I_l=G(S^+)-G(0)=\sin(\delta_l-\delta_{l+1})$.

**A jump at $S$.** There $u,w,u',w'$ are continuous, so $G$ jumps by the change of $V$ times $uw$. This equals the integral of the delta function in $V'uw$, and the result stands.

**Smooth test potential.** Take $V=\beta/r^2$ with $\beta>0$, and let the upper limit go to infinity. The regular solution is $R_l=\sqrt{\pi/(2x)}\,J_{\nu_l}(x)$ with $x=kr$ and $\nu_l=\sqrt{(l+1/2)^2+\beta}$. Its asymptotic form gives $\delta_l=(l+1/2-\nu_l)\pi/2$. The same $G$ vanishes at the origin, because $\nu_l+\nu_{l+1}>1$, and has the same limit at infinity. So

$$-\pi\beta\int_0^\infty\frac{J_{\nu_l}(x)J_{\nu_{l+1}}(x)}{x^2}\,dx=\sin(\delta_l-\delta_{l+1}).$$

For $\beta=2$, $l=0$ the sine is −0.64. Numerical quadrature of the left side up to $x=$ 60 gives −0.64.

## 3. Route B: displace the scatterer

No radial equation is integrated here. The phase of a displaced scatterer's $T$ matrix carries the force.

**Step 1, variation of $T$.** Let $G_0=(k^2+\nabla^2+i0)^{-1}$ and $T=V(1-G_0V)^{-1}$. For a small change $\delta V$, to first order,

$$\delta T=(1+TG_0)\,\delta V\,(1+G_0T).$$

Between plane waves $e^{i\mathbf k\cdot\mathbf r}$ and $e^{i\mathbf k'\cdot\mathbf r}$ with $|\mathbf k'|=|\mathbf k|=k$, the right factor makes the outgoing state $\psi^+_{\mathbf k}$ and the left factor makes the incoming state $\psi^-_{\mathbf k'}$:

$$\delta T_{\mathbf k'\mathbf k}=\langle\psi^-_{\mathbf k'}|\delta V|\psi^+_{\mathbf k}\rangle .$$

**Step 2, translation.** Shift the potential by $\mathbf d$. Because $G_0$ commutes with translations,

$$T_{\mathbf k'\mathbf k}(\mathbf d)=e^{-i(\mathbf k'-\mathbf k)\cdot\mathbf d}\,T_{\mathbf k'\mathbf k}.$$

To first order $\delta V=-\mathbf d\cdot\nabla V$. Comparing the terms linear in $\mathbf d$,

$$\langle\psi^-_{\mathbf k'}|\nabla V|\psi^+_{\mathbf k}\rangle=i(\mathbf k'-\mathbf k)\,T_{\mathbf k'\mathbf k}.$$

**Step 3, partial waves.** Use

$$\psi^\pm_{\mathbf k}=4\pi\sum_L i^l e^{\pm i\delta_l}R_l(r)Y_L(\hat r)Y_L^*(\hat k),$$

$$T_{\mathbf k'\mathbf k}=-\frac{(4\pi)^2}{k}\sum_L t_l\,Y_L(\hat k')Y_L^*(\hat k),\qquad t_l=e^{i\delta_l}\sin\delta_l .$$

The second line is $T=-4\pi f$ with the partial-wave scattering amplitude $f$. Take the $z$ component, for which $\partial_zV=\cos\theta\,V'$, and define

$$D_{L'L}=\int Y_{L'}^*\cos\theta\,Y_L\,d\Omega,\qquad I_{l'l}=\int r^2R_{l'}V'R_l\,dr .$$

Multiplying a harmonic by the cosine gives $\hat k'_zY_L(\hat k')=\sum_{L'}D_{L'L}Y_{L'}(\hat k')$ and $\hat k_zY^*_{L'}(\hat k)=\sum_LD_{L'L}Y_L^*(\hat k)$.

**Step 4, compare coefficients** of $Y_{L'}(\hat k')Y_L^*(\hat k)$:

$$i^{\,l-l'}e^{i(\delta_l+\delta_{l'})}D_{L'L}I_{l'l}=-i\,(t_l-t_{l'})\,D_{L'L}.$$

Since $t_l=(e^{2i\delta_l}-1)/2i$,

$$t_l-t_{l'}=e^{i(\delta_l+\delta_{l'})}\sin(\delta_l-\delta_{l'}).$$

For $l'=l+1$, $m'=m=0$,

$$D_{L'L}=\frac{l+1}{\sqrt{(2l+1)(2l+3)}}\ne0,$$

so it may be divided out:

$$I_{l+1,l}=-i\cdot i\,\sin(\delta_l-\delta_{l+1})=\sin(\delta_l-\delta_{l+1}).$$

This is the result of route A.

## 4. From matrix element to wind tensor

**Local expansion.** In the metal, a Fermi-surface state inside the impurity sphere is

$$\psi_{\mathbf k}=\sum_Lc_L(\mathbf k)R_l(r)Y_L(\hat r).$$

The amplitudes $c_L$ contain the scattering back from the host atoms. The states are normalised to the volume $\Omega$. With $D^i_{L'L}=\int Y^*_{L'}\hat r_iY_L\,d\Omega$, which vanishes unless $l'=l\pm1$, in ordinary units

$$\langle\partial_iV\rangle_{\mathbf k}=\frac{\hbar^2}{m}\,\mathrm{Re}\sum_{l,m,m'}c^*_{l+1,m'}c_{lm}\,D^i_{l+1,m';\,lm}\,\sin(\delta_l-\delta_{l+1}).$$

Two consequences:

- A state of definite parity about the site exerts no force in this expression, since $l$ and $l+1$ have opposite parity.
- A pair with $\delta_l-\delta_{l+1}$ equal to a multiple of $\pi$ drops out, whatever the host does to $c_L$.

**Shifted distribution.** Electrons have charge $-e$. With a relaxation time $\tau$ and a sharp Fermi surface, the linearised Boltzmann equation gives

$$\delta f_{\mathbf k}=-e\tau\,\mathbf v_{\mathbf k}\cdot\mathbf E\;\delta(\varepsilon_{\mathbf k}-\varepsilon_F).$$

The potential moves rigidly with the atom, so the force on the atom is $+\langle\nabla V\rangle$ summed over electrons. Write the wind force as $F_i=e\sum_jZ_{ij}E_j$. With both spins,

$$Z_{ij}=-\frac{2\tau}{\Omega}\sum_{\mathbf k}\delta(\varepsilon_{\mathbf k}-\varepsilon_F)\,\langle\partial_iV\rangle_{\mathbf k}\,v_{j}(\mathbf k).$$

This is a Fermi-surface sum over $l,l+1$ pairs of local amplitudes. At a site of cubic symmetry $Z_{ij}=Z_w\delta_{ij}$.

**Cancellation of $\tau$.** In a cubic metal the same distribution gives the resistivity

$$\frac1\rho=\frac{2e^2\tau}{3\Omega}\sum_{\mathbf k}\delta(\varepsilon_{\mathbf k}-\varepsilon_F)\,v_{\mathbf k}^2 .$$

If $\tau$ has one value over the whole Fermi surface, and $c_L$ and $\mathbf v_{\mathbf k}$ do not depend on it, then $\tau$ drops out of $\rho Z_w$.

**Jellium without backscattering.** The state is $\psi^+_{\mathbf k}$, so $c_L=4\pi i^le^{i\delta_l}Y^*_L(\hat k)$. Put $\mathbf k$ along $z$. Then $m=0$, and with $D_{L'L}$ from section 3

$$\langle\partial_zV\rangle=\frac{\hbar^2}{2m}\,8\pi\sum_l(l+1)\sin^2(\delta_l-\delta_{l+1}).$$

One factor of the sine comes from $I_l$, the other from the interference of neighbouring partial waves. The transport cross-section is

$$\sigma_{tr}=\frac{4\pi}{k^2}\sum_l(l+1)\sin^2(\delta_l-\delta_{l+1}),$$

so $\langle\nabla V\rangle=\hbar k\,v\,\sigma_{tr}\,\hat k$ with $v=\hbar k/m$: the momentum flux removed from the beam. The Fermi-sphere sum, with $n=k_F^3/3\pi^2$, yields

$$Z_w=-n\,v_F\tau\,\sigma_{tr},\qquad \rho Z_w=-\frac{\hbar k_F\sigma_{tr}}{e^2}.$$

The minus sign means a force against $\mathbf E$, along the electron drift.

## 5. Worked model: square well in a jellium line

Assumed parameters: $k_F=$ 13 nm$^{-1}$, sphere radius $S=$ 0.12 nm, well depth $D_0=$ 6 eV, relaxation time $\tau=$ 10⁻¹⁴ s. They define a model line and a model impurity.

**Phase shifts.** Let $x=k_FS$, $y=S\sqrt{k_F^2+2mD_0/\hbar^2}$ and $g_l=y\,j_{l+1}(y)/j_l(y)$. Matching the logarithmic derivative at $S$, with $xj_l'=lj_l-xj_{l+1}$ and the same relation for $n_l$,

$$\tan\delta_l=\frac{x\,j_{l+1}(x)-g_l\,j_l(x)}{x\,n_{l+1}(x)-g_l\,n_l(x)} .$$

**Matrix element without the theorem.** Here $dV/dr=D_0\,\delta(r-S)$, so in Rydberg units the integral is

$$I_l=\frac{2mD_0}{\hbar^2}\,S^2R_l(S)R_{l+1}(S).$$

| $l$ | $\delta_l$ | $I_l$ from the delta function | $\sin(\delta_l-\delta_{l+1})$ |
|---|---|---|---|
| 0 | 0.768 | 0.547 | 0.547 |
| 1 | 0.189 | 0.177 | 0.177 |
| 2 | 0.0117 | 0.0112 | 0.0112 |

**Wind.** In the model, waves with $l\ge4$ are taken as unscattered. Then:

- $\sigma_{tr}=$ 0.0269 nm$^2$
- $\rho Z_w=$ −1440 $\Omega\,$nm
- $Z_w=$ −30.1

Doubling $\tau$ doubles $Z_w$, halves $\rho$, and leaves the second line unchanged.

## 6. What each route assumes

**Both routes**

- $V$ is spherical, real and local, and the wave equation is the nonrelativistic Schrödinger equation.
- Both radial functions belong to the same energy $k^2>0$.
- The normalisation is that of section 1. Multiplying $R_l$ by a constant multiplies $I_l$ by it.

**Route A**

- The solutions are regular, and $V$ is finite at the origin or diverges as $1/r$. The inverse-square example needs its own check of $G(0)$, given there.
- $V$ is differentiable apart from jumps, which count as delta functions.
- No scattering boundary condition, $T$ matrix or angular algebra enters.

**Route B**

- A $T$ matrix exists, with $V$ zero outside $S$, and it may be varied to first order in the displacement.
- Space around the scatterer is homogeneous, so that $G_0$ commutes with translations.
- The phase shifts enter through the partial-wave form of $T$. The behaviour of $R_l$ near the origin is not examined separately.

**Wind tensor, in addition**

- The force operator is the gradient of the impurity's own sphere potential, which moves rigidly with the atom.
- The homogeneous space of route B serves to find $I_l$. This integral depends on $V$ and $k$ inside the sphere, so it carries over to the metal, where the host enters through $c_L$, $\mathbf v_{\mathbf k}$ and the Fermi surface.
- The shifted distribution is linear in $\mathbf E$. The cancellation in $\rho Z_w$ needs a single $\tau$, and the $\sigma_{tr}$ formula needs free-electron states scattered by the impurity alone.